# Photon phase: what a Hermitian phase operator can and cannot do: test program

```python
"""
Result under test: photon number N (spectrum 0,1,2,...) has no unitary phase
exponential that lowers N by one.  The Susskind-Glogower operator
E = (N+1)^(-1/2) a satisfies E E^+ = 1 but E^+ E = 1 - |0><0|.
The Pegg-Barnett operator phi_s on M = s+1 levels is Hermitian with a unitary
exponential, but the limit s -> infinity must follow the expectation values.
The limiting matrix phi_inf, with elements exp(i k theta0)/(i k), k = n - n',
obeys [N, phi_inf] = i only on vectors whose phase amplitude at theta0 is zero.
Symbols: c = number-state amplitudes, P(theta) = phase density,
theta0 = lower edge of the phase window, nbar = mean photon number.
Phases are in radians.
"""
import numpy as np
from scipy.linalg import expm
from scipy.special import gammaln

PI = np.pi
NCOL = 61       # number states kept in physical states
ROWS = 20000    # rows kept on each side for the limiting matrix


def coherent(nbar):
    n = np.arange(NCOL)
    return np.exp(-nbar / 2 + n * np.log(nbar) / 2 - gammaln(n + 1) / 2)


def pegg_barnett(dim, theta0):
    theta = theta0 + 2 * PI * np.arange(dim) / dim
    states = np.exp(1j * np.outer(np.arange(dim), theta)) / np.sqrt(dim)
    return theta, states, (states * theta) @ states.conj().T


# ---- Polar decomposition of the annihilation operator ----
# Rectangular matrices map levels 0..K+1 to 0..K without truncation error.
K = 12
a = np.zeros((K + 1, K + 2))
a[np.arange(K + 1), np.arange(1, K + 2)] = np.sqrt(np.arange(1, K + 2))
left, _, right = np.linalg.svd(a, full_matrices=False)
E = left @ right
rank = np.linalg.matrix_rank(a)
ker_a, ker_adag = a.shape[1] - rank, a.shape[0] - rank
assert (ker_a, ker_adag) == (1, 0)
assert np.allclose(E, np.eye(K + 1, K + 2, 1))
vacuum_projector = np.zeros((K + 2, K + 2))
vacuum_projector[0, 0] = 1
assert np.allclose(E @ E.T, np.eye(K + 1))
assert np.allclose(E.T @ E, np.eye(K + 2) - vacuum_projector)

# Cosine and sine: the block away from the top level is exact.
shift = np.eye(K + 2, k=1)
C = (shift + shift.T) / 2
S = (shift - shift.T) / 2j
inner = slice(0, K + 1)
comm_cs = (C @ S - S @ C)[inner, inner]
sum_cs = (C @ C + S @ S)[inner, inner]
proj = vacuum_projector[inner, inner]
assert np.allclose(comm_cs, 0.5j * proj)
assert np.allclose(sum_cs, np.eye(K + 1) - proj / 2)

# ---- Finite Pegg-Barnett space, generic window ----
dim_small, edge = 24, 0.3
_, _, phi_small = pegg_barnett(dim_small, edge)
cyclic = np.eye(dim_small, k=1, dtype=complex)
cyclic[-1, 0] = np.exp(1j * dim_small * edge)
assert np.allclose(phi_small, phi_small.conj().T)
assert np.allclose(expm(1j * phi_small), cyclic, atol=1e-10)
for k in (1, 5, -7):
    row, col = max(k, 0), max(-k, 0)
    formula = (2 * PI / dim_small) * np.exp(1j * k * edge)
    formula /= np.exp(2j * PI * k / dim_small) - 1
    assert abs(phi_small[row, col] - formula) < 1e-12
diag_formula = edge + PI * (dim_small - 1) / dim_small
assert np.allclose(np.diag(phi_small), diag_formula)
N_small = np.diag(np.arange(dim_small))
assert abs(np.trace(N_small @ phi_small - phi_small @ N_small)) < 1e-10

# ---- Limiting matrix elements against quadrature over the window ----
nodes, weights = np.polynomial.legendre.leggauss(400)
for k in (1, 4, -3):
    th = edge + PI * (nodes + 1)
    integral = np.sum(weights * th * np.exp(1j * k * th)) / 2
    assert abs(integral - np.exp(1j * k * edge) / (1j * k)) < 1e-10

# ---- Window from -pi to pi; rows run over all integers n ----
rows = np.arange(-ROWS, ROWS + 1)
cols = np.arange(NCOL)
diff = rows[:, None] - cols[None, :]
safe = np.where(diff == 0, 1, diff)
circle = np.where(diff == 0, 0, -1j * (1 - 2 * (diff % 2)) / safe)
theta_q, weight_q = PI * nodes, PI * weights


def density(c, theta):
    amp = np.exp(-1j * np.outer(theta, np.arange(len(c)))) @ c
    return np.abs(amp) ** 2 / (2 * PI)


def second_moments(c):
    """Correct moment, moment of phi_inf, and weight lost at n < 0."""
    correct = np.sum(weight_q * theta_q**2 * density(c, theta_q))
    image = np.abs(circle @ c) ** 2
    return correct, image[rows >= 0].sum(), image[rows < 0].sum()


vac = np.zeros(NCOL)
vac[0] = 1
pair = np.zeros(NCOL)
pair[:2] = 1 / np.sqrt(2)
vac_mom, pair_mom = second_moments(vac), second_moments(pair)
# Omitted rows carry about 1/ROWS on each side for the vacuum.
assert abs(vac_mom[0] - PI**2 / 3) < 1e-10
assert abs(vac_mom[1] - PI**2 / 6) < 2 / ROWS
assert abs(pair_mom[0] - (PI**2 / 3 - 2)) < 1e-10
assert abs(pair_mom[1] - (PI**2 / 3 - 1) / 2) < 1e-8

# Canonical commutator on vectors with zero phase amplitude at the edge.
K_dense = 50
near_vac = vac.copy()
j = np.arange(1, K_dense + 1)
near_vac[j] = -((-1.0) ** j) / K_dense
distance = np.linalg.norm(near_vac - vac)
assert abs(distance - 1 / np.sqrt(K_dense)) < 1e-12


def commutator_error(c):
    image = rows * (circle @ c) - circle @ (cols * c)
    target = np.zeros(len(rows), complex)
    target[ROWS:ROWS + NCOL] = 1j * c
    return np.max(np.abs((image - target)[rows >= 0]))


err_pair, err_near = commutator_error(pair), commutator_error(near_vac)
err_vac = commutator_error(vac)
assert err_pair < 1e-10 and err_near < 1e-10
assert err_vac > 0.9

# The exponential of phi_inf is unitary but does not lower photon number.
overlaps = []
for size in (350, 700):
    n = np.arange(size)
    d = n[:, None] - n[None, :]
    section = np.where(d == 0, 0, -1j * (1 - 2 * (d % 2))
                       / np.where(d == 0, 1, d))
    values, vectors = np.linalg.eigh(section)
    assert np.max(np.abs(values)) < PI
    overlaps.append(np.sum(np.abs(vectors[0]) ** 2 * np.exp(1j * values)))
# Finite sections approach the limit with an error of order 1/size.
assert abs(overlaps[1] - overlaps[0]) < 0.01
assert abs(overlaps[1]) > 0.1

# ---- Large finite space: expectation values first ----
dim = 401
theta_m, states, phi = pegg_barnett(dim, -PI)
vac_column = np.abs(phi[:, 0]) ** 2
low = vac_column[1:(dim + 1) // 2].sum()
high = vac_column[(dim + 1) // 2:].sum()
assert abs(low - PI**2 / 6) < 1e-3 and abs(high - PI**2 / 6) < 1e-3
vac_prob = np.abs(states[0]) ** 2
pb_vac_cos2 = np.sum(vac_prob * np.cos(theta_m) ** 2)
sg_vac_cos2 = (C @ C)[0, 0]
assert abs(pb_vac_cos2 - sg_vac_cos2 - 0.25) < 1e-10
pb_vac_var = np.sum(vac_prob * theta_m**2) - np.sum(vac_prob * theta_m)**2
assert abs(pb_vac_var - PI**2 / 3 * (1 - 1 / dim**2)) < 1e-9

table = []
levels = np.arange(dim)
for nbar in (0.25, 1.0, 4.0, 9.0):
    c = coherent(nbar)
    assert abs(c @ c - 1) < 1e-12
    correct, compressed, lost = second_moments(c)
    assert abs(correct - compressed - lost) < 3 / ROWS
    full = np.zeros(dim)
    full[:NCOL] = c
    image = phi @ full
    pb_var = np.vdot(image, image).real - np.vdot(full, image).real ** 2
    assert abs(pb_var - correct) < 1e-3
    # Expectation of the commutator from the finite matrices.
    comm = np.vdot(levels * full, image) - np.vdot(image, levels * full)
    factor = 1 - 2 * PI * density(c, np.array([-PI]))[0]
    assert abs(comm - 1j * factor) < 1e-3
    # Phase-density moments equal powers of the one-sided exponential.
    p_q = density(c, theta_q)
    for k in (1, 2):
        moment = np.sum(weight_q * np.exp(1j * k * theta_q) * p_q)
        assert abs(moment - np.sum(c[:-k] * c[k:])) < 1e-10
    # Lowered and raised vectors, both on levels 0..NCOL.
    lowered = np.concatenate((c[1:], [0.0, 0.0]))
    raised = np.concatenate(([0.0], c))
    sg_cos2 = np.sum((lowered + raised) ** 2) / 4
    pb_cos2 = np.sum(np.abs(states.conj().T @ full) ** 2
                     * np.cos(theta_m) ** 2)
    assert abs(pb_cos2 - sg_cos2 - c[0] ** 2 / 4) < 1e-10
    delta_n = np.sqrt(np.sum(cols**2 * c**2) - np.sum(cols * c**2) ** 2)
    product, bound = delta_n * np.sqrt(correct), abs(factor) / 2
    assert product >= bound - 1e-10
    table.append((nbar, correct, compressed, 1 / (4 * nbar), factor,
                  product, bound, sg_cos2, pb_cos2))
# The large-amplitude estimate is relatively closer at nbar = 9 than at 4.
ratios = [row[1] / row[3] for row in table]
assert abs(ratios[3] - 1) < abs(ratios[2] - 1) < 0.5

print("Kernel dimension of a:", ker_a, "; of a^+:", ker_adag)
print(f"<0|E E^+|0> = {(E @ E.T)[0, 0]:.4f}")
print(f"<0|E^+ E|0> = {abs((E.T @ E)[0, 0]):.4f}")
print(f"<0|[C,S]|0> = {comm_cs[0, 0].imag:.4f} i")
print(f"<0|C^2+S^2|0> = {sum_cs[0, 0].real:.4f}")
print("Phase window: -pi to pi; phases in rad")
print(f"Pegg-Barnett dimension M = {dim}")
print(f"Vacuum variance at this M = {pb_vac_var:.4f} rad^2")
print(f"Vacuum variance, limit last = {vac_mom[0]:.4f} rad^2")
print(f"Vacuum variance, limit first = {vac_mom[1]:.4f} rad^2")
print(f"Vacuum <phi_s^2> from lower levels = {low:.4f} rad^2")
print(f"Vacuum <phi_s^2> from upper levels = {high:.4f} rad^2")
print(f"Vacuum <C^2>, Susskind-Glogower = {sg_vac_cos2:.4f}")
print(f"Vacuum <cos^2 phi>, Pegg-Barnett = {pb_vac_cos2:.4f}")
for size, value in zip((350, 700), overlaps):
    print(f"<0|exp(i phi_inf)|0>, {size} levels = {value.real:.3f}")
print(f"(|0>+|1>)/sqrt2: <phi^2> limit last = {pair_mom[0]:.4f} rad^2")
print(f"(|0>+|1>)/sqrt2: <phi^2> limit first = {pair_mom[1]:.4f} rad^2")
print("Largest component of ([N,phi_inf] - i) psi:")
print(f"  (|0>+|1>)/sqrt2: {err_pair:.1e}")
print(f"  near-vacuum vector, K = {K_dense}: {err_near:.1e}")
print(f"  its distance from the vacuum: {distance:.4f}")
print(f"  vacuum itself: {err_vac:.4f}")
print("Coherent states, real positive amplitude:")
for row in table:
    print(f"nbar = {row[0]:.2f} photons")
    print(f"  variance: limit last {row[1]:.4f}, first {row[2]:.4f} rad^2")
    print(f"  estimate 1/(4 nbar) = {row[3]:.4f} rad^2")
    print(f"  commutator factor 1-2 pi P(pi) = {row[4]:.6f}")
    print(f"  Delta N Delta phi = {row[5]:.4f} rad, bound {row[6]:.4f} rad")
    print(f"  cos^2: one-sided {row[7]:.4f}, Pegg-Barnett {row[8]:.4f}")
print("no test failed")
```

It prints:

```
Kernel dimension of a: 1 ; of a^+: 0
<0|E E^+|0> = 1.0000
<0|E^+ E|0> = 0.0000
<0|[C,S]|0> = 0.5000 i
<0|C^2+S^2|0> = 0.5000
Phase window: -pi to pi; phases in rad
Pegg-Barnett dimension M = 401
Vacuum variance at this M = 3.2898 rad^2
Vacuum variance, limit last = 3.2899 rad^2
Vacuum variance, limit first = 1.6449 rad^2
Vacuum <phi_s^2> from lower levels = 1.6449 rad^2
Vacuum <phi_s^2> from upper levels = 1.6449 rad^2
Vacuum <C^2>, Susskind-Glogower = 0.2500
Vacuum <cos^2 phi>, Pegg-Barnett = 0.5000
<0|exp(i phi_inf)|0>, 350 levels = 0.398
<0|exp(i phi_inf)|0>, 700 levels = 0.398
(|0>+|1>)/sqrt2: <phi^2> limit last = 1.2899 rad^2
(|0>+|1>)/sqrt2: <phi^2> limit first = 1.1449 rad^2
Largest component of ([N,phi_inf] - i) psi:
  (|0>+|1>)/sqrt2: 2.4e-16
  near-vacuum vector, K = 50: 7.3e-16
  its distance from the vacuum: 0.1414
  vacuum itself: 1.0000
Coherent states, real positive amplitude:
nbar = 0.25 photons
  variance: limit last 1.5685, first 0.8231 rad^2
  estimate 1/(4 nbar) = 1.0000 rad^2
  commutator factor 1-2 pi P(pi) = 0.684840
  Delta N Delta phi = 0.6262 rad, bound 0.3424 rad
  cos^2: one-sided 0.3850, Pegg-Barnett 0.5797
nbar = 1.00 photons
  variance: limit last 0.5876, first 0.3599 rad^2
  estimate 1/(4 nbar) = 0.2500 rad^2
  commutator factor 1-2 pi P(pi) = 0.929231
  Delta N Delta phi = 0.7665 rad, bound 0.4646 rad
  cos^2: one-sided 0.6483, Pegg-Barnett 0.7402
nbar = 4.00 photons
  variance: limit last 0.0815, first 0.0757 rad^2
  estimate 1/(4 nbar) = 0.0625 rad^2
  commutator factor 1-2 pi P(pi) = 0.998878
  Delta N Delta phi = 0.5710 rad, bound 0.4994 rad
  cos^2: one-sided 0.9247, Pegg-Barnett 0.9293
nbar = 9.00 photons
  variance: limit last 0.0297, first 0.0297 rad^2
  estimate 1/(4 nbar) = 0.0278 rad^2
  commutator factor 1-2 pi P(pi) = 0.999997
  Delta N Delta phi = 0.5168 rad, bound 0.5000 rad
  cos^2: one-sided 0.9712, Pegg-Barnett 0.9712
no test failed
```
